# Miniband Narrowing and Collapse in an AC-Driven Superlattice: verification in Python

```python
"""
Result under test: a nearest-neighbour miniband E(k) = -(D/2) cos(k d) driven by
a uniform field F cos(w t) has the Floquet quasi-energies
    eps(K) = -(D/2) J0(x) cos(K d)  modulo hbar w,   x = e F d / (hbar w),
so its width is D |J0(x)| and it collapses at the zeros of J0.
Symbols: D full miniband width, d superlattice period, F field amplitude,
w angular frequency, K cycle-averaged wavenumber, J0 Bessel function.
Numerical side: the Schroedinger equation in the site basis, with the linear
potential n e F d cos(w t), is integrated directly. Time is tau = w t and
energies inside the integrator are in units of hbar w.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import j0, jn_zeros

WIDTH = 20.0       # field-free miniband width, meV
PERIOD_NM = 10.0   # superlattice period, nm
PHOTON = 25.0      # hbar w, meV
SECOND = 1.0       # amplitude b of an added band term -b cos(2 k d), meV
N_SITES = 61       # odd, so that the middle well is site 0
CYCLE = 2 * np.pi
kd = np.linspace(-np.pi, np.pi, 121)


def evolve(start, x, photon, second=0.0, phase=0.0, times=(CYCLE,)):
    """Integrate the driven chain; return the amplitudes at the given times."""
    shape = start.shape
    site = (np.arange(shape[0]) - (shape[0] - 1) / 2)[:, None]
    hop1 = WIDTH / (4 * photon)
    hop2 = second / (2 * photon)

    def rhs(tau, flat):
        c = flat.reshape(shape)
        hc = site * (x * np.cos(tau + phase)) * c
        hc[1:] -= hop1 * c[:-1]
        hc[:-1] -= hop1 * c[1:]
        if hop2:
            hc[2:] -= hop2 * c[:-2]
            hc[:-2] -= hop2 * c[2:]
        return -1j * hc.ravel()

    sol = solve_ivp(rhs, (0.0, times[-1]), start.astype(complex).ravel(),
                    method="DOP853", t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y.T.reshape((len(times),) + shape)


middle = np.zeros((N_SITES, 1))
middle[N_SITES // 2, 0] = 1.0
sites = np.arange(N_SITES) - N_SITES // 2


def floquet_factor(x, photon=PHOTON, **options):
    """Eigenvalues of the one-cycle propagator, which is translation invariant."""
    column = evolve(middle, x, photon, **options)[-1][:, 0]
    factor = np.exp(-1j * np.outer(kd, sites)) @ column
    assert np.max(np.abs(np.abs(factor) - 1)) < 1e-6
    return factor


def quasi_band(x, **options):
    return -PHOTON * np.angle(floquet_factor(x, **options)) / CYCLE


def rms_sites(amplitudes):
    return np.sqrt(np.sum(sites**2 * np.abs(amplitudes[:, :, 0])**2, axis=1))


def field_mv_per_m(x):
    volts = x * PHOTON * 1e-3
    return volts / (PERIOD_NM * 1e-9) / 1e6


joule = PHOTON * 1e-3 * const.e
print(f"miniband width without field: {WIDTH:.1f} meV")
print(f"superlattice period: {PERIOD_NM:.1f} nm")
print(f"photon energy: {PHOTON:.1f} meV")
print(f"drive frequency: {joule / const.h / 1e12:.3f} THz")
print(f"drive period: {const.h / joule * 1e15:.1f} fs")

# Quasi-energy band against the Bessel law, including inverted bands.
zeros = jn_zeros(0, 2)
print("x | field MV/m | J0(x) | width from law meV | width from chain meV")
for x in (0.0, 1.0, 2.0, zeros[0], 3.5, zeros[1]):
    band = quasi_band(x)
    law = -0.5 * WIDTH * j0(x) * np.cos(kd)
    assert np.max(np.abs(band - law)) < 1e-5
    print(f"{x:.4f} | {field_mv_per_m(x):.3f} | {round(j0(x), 4) + 0.0:.4f} | "
          f"{WIDTH * abs(j0(x)):.4f} | {np.ptp(band):.4f}")

# Collapse points located from the numerical quasi-energy at K = 0 alone.
for number, bracket in enumerate(((2.0, 3.0), (5.0, 6.0))):
    root = brentq(lambda x: quasi_band(x)[60], *bracket, xtol=1e-8)
    assert abs(root - zeros[number]) < 1e-5
    field = field_mv_per_m(root)
    print(f"collapse {number + 1} found from chain: x = {root:.4f}, "
          f"field {field:.3f} MV/m = {field * 10:.2f} kV/cm")

# Photon energy below the band width: the law holds modulo hbar w.
low_photon = 8.0
law = -0.5 * WIDTH * j0(1.0) * np.cos(kd)
mismatch = np.max(np.abs(floquet_factor(1.0, photon=low_photon)
                         - np.exp(-1j * CYCLE * law / low_photon)))
assert mismatch < 1e-6
print(f"folded case: photon {low_photon:.1f} meV, x = 1, "
      f"unfolded width {np.ptp(law):.4f} meV")
print(f"folded case: largest error of Floquet factor {mismatch:.1e}")

# Another initial phase shifts the wavenumber label but keeps the width.
phase = 0.7
band = quasi_band(1.0, phase=phase)
law = -0.5 * WIDTH * j0(1.0) * np.cos(kd + np.sin(phase))
assert np.max(np.abs(band - law)) < 1e-5
print(f"initial phase {phase:.1f} rad, x = 1: label shift "
      f"{np.sin(phase):.4f} rad")

# Spreading from one well, in and after the cycle.
def rms_law(x, tau):
    real = quad(lambda s: np.cos(x * np.sin(s)), 0, tau, limit=200)[0]
    imag = quad(lambda s: np.sin(x * np.sin(s)), 0, tau, limit=200)[0]
    return WIDTH / (2 * PHOTON) * np.hypot(real, imag) / np.sqrt(2)


cycles = 5
for x in (0.0, 1.0, zeros[0]):
    end = evolve(middle, x, PHOTON, times=(cycles * CYCLE,))
    spread = rms_sites(end)[0]
    expected = WIDTH * abs(j0(x)) * cycles * CYCLE / (2 * PHOTON * np.sqrt(2))
    assert abs(spread - expected) < 1e-4
    print(f"rms displacement after {cycles} cycles, x = {x:.4f}: "
          f"{spread * PERIOD_NM:.2f} nm")
times = np.linspace(0.0, CYCLE, 101)
inside = rms_sites(evolve(middle, zeros[0], PHOTON, times=times))
expected = np.array([rms_law(zeros[0], tau) for tau in times])
assert np.max(np.abs(inside - expected)) < 1e-4
print(f"largest rms displacement within a cycle at collapse 1: "
      f"{inside.max() * PERIOD_NM:.2f} nm")
print(f"reached at fraction of the cycle: {times[inside.argmax()] / CYCLE:.2f}")

# Second-neighbour hopping leaves a finite width at the first zero.
band = quasi_band(zeros[0], second=SECOND)
law = -SECOND * j0(2 * zeros[0]) * np.cos(2 * kd)
assert np.max(np.abs(band - law)) < 1e-5
assert np.ptp(band) > 0.1
print(f"second-neighbour amplitude b: {SECOND:.1f} meV")
print(f"J0 at twice the first zero: {j0(2 * zeros[0]):.4f}")
print(f"width left at collapse 1 by b: {np.ptp(band):.4f} meV")

# Open chain: the ends leave a spread that falls as the inverse square of w.
open_sites = 12
spreads = []
for photon in (25.0, 50.0, 100.0):
    propagator = evolve(np.eye(open_sites), zeros[0], photon)[-1]
    levels = -photon * np.angle(np.linalg.eigvals(propagator)) / CYCLE
    spreads.append(np.ptp(levels))
    print(f"open chain of {open_sites} wells at collapse 1, photon "
          f"{photon:.0f} meV: spread {spreads[-1]:.5f} meV")
ratio = spreads[1] / spreads[2]
assert spreads[0] > 1e-3
assert abs(ratio - 4) < 0.3   # higher orders in 1/w remain at finite w
print(f"ratio of the last two spreads: {ratio:.3f}")

print("no test failed")
```

Running it gives:

```
miniband width without field: 20.0 meV
superlattice period: 10.0 nm
photon energy: 25.0 meV
drive frequency: 6.045 THz
drive period: 165.4 fs
x | field MV/m | J0(x) | width from law meV | width from chain meV
0.0000 | 0.000 | 1.0000 | 20.0000 | 20.0000
1.0000 | 2.500 | 0.7652 | 15.3040 | 15.3040
2.0000 | 5.000 | 0.2239 | 4.4778 | 4.4778
2.4048 | 6.012 | 0.0000 | 0.0000 | 0.0000
3.5000 | 8.750 | -0.3801 | 7.6026 | 7.6026
5.5201 | 13.800 | 0.0000 | 0.0000 | 0.0000
collapse 1 found from chain: x = 2.4048, field 6.012 MV/m = 60.12 kV/cm
collapse 2 found from chain: x = 5.5201, field 13.800 MV/m = 138.00 kV/cm
folded case: photon 8.0 meV, x = 1, unfolded width 15.3040 meV
folded case: largest error of Floquet factor 4.0e-11
initial phase 0.7 rad, x = 1: label shift 0.6442 rad
rms displacement after 5 cycles, x = 0.0000: 88.86 nm
rms displacement after 5 cycles, x = 1.0000: 67.99 nm
rms displacement after 5 cycles, x = 2.4048: 0.00 nm
largest rms displacement within a cycle at collapse 1: 6.66 nm
reached at fraction of the cycle: 0.50
second-neighbour amplitude b: 1.0 meV
J0 at twice the first zero: -0.2375
width left at collapse 1 by b: 0.4751 meV
open chain of 12 wells at collapse 1, photon 25 meV: spread 0.11746 meV
open chain of 12 wells at collapse 1, photon 50 meV: spread 0.02999 meV
open chain of 12 wells at collapse 1, photon 100 meV: spread 0.00754 meV
ratio of the last two spreads: 3.979
no test failed
```
